# Electron dose needed to detect a small, faint image feature: test program

```python
"""Rose criterion for a small feature in an electron image.
Result under test: detected dose D = k^2 / (C^2 a^2), where
  k = required signal-to-noise ratio, C = fractional contrast to background,
  a = side of the square feature (nm), D = detected electrons per nm^2.
N = D a^2 is the mean background count in the square.
Also sized: background estimate, lost electrons, blur, drift, structural
variation, false marks in a whole field, and knock-on energy in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erf
from scipy.stats import poisson

rng = np.random.default_rng(12345)
A2_PER_NM2 = 100.0  # square angstroms in one square nanometre


def rose_dose(k, contrast, side):
    return k**2 / (contrast**2 * side**2)


def poisson_moments(mean):
    """Mean and standard deviation by explicit sums over the distribution."""
    width = 12 * np.sqrt(mean) + 20
    n = np.arange(max(0, int(mean - width)), int(mean + width) + 1)
    weight = poisson.pmf(n, mean)
    first = np.sum(n * weight)
    return first, np.sqrt(np.sum((n - first)**2 * weight))


def snr_from_distribution(dose, contrast, side):
    background, noise = poisson_moments(dose * side**2)
    feature, _ = poisson_moments(dose * side**2 * (1 + contrast))
    return abs(feature - background) / noise


# Inputs; the practical values are rough assumptions
k, C, a = 5.0, 0.05, 0.2
counted_fraction = 0.5
blur_sigma = 0.05          # nm
drift_speed = 0.02         # nm/s
dose_rate = 500.0          # detected electrons per square angstrom per second
structure_rms = 0.005      # relative variation between equivalent squares
field_width = 50.0         # nm
pixels_per_side = 4
displacement_threshold = 15.0  # eV, rough bulk silicon value

# Main result against a root search on summed moments
for kk, cc, aa in [(k, C, a), (3.0, 0.1, 0.3), (5.0, -0.2, 0.5)]:
    searched = brentq(lambda d: snr_from_distribution(d, cc, aa) - kk,
                      1e3, 1e7, rtol=1e-11)
    assert abs(searched / rose_dose(kk, cc, aa) - 1) < 1e-5
D = rose_dose(k, C, a)
N = D * a**2
D_A2 = D / A2_PER_NM2

# Counting law: throw individual electrons on a field of 16 x 16 squares
incident, trials = 51200, 400
counts = []
for _ in range(trials):
    column = (16 * rng.random(incident)).astype(int)
    row = (16 * rng.random(incident)).astype(int)
    kept = rng.random(incident) < counted_fraction
    counts.append(np.bincount((16 * row + column)[kept], minlength=256))
counts = np.array(counts)
variance_ratio = counts.var() / counts.mean()
assert abs(variance_ratio - 1) < 0.025
assert abs(counts.mean() / (incident * counted_fraction / 256) - 1) < 0.005

# Summing pixels restores the signal-to-noise ratio of the whole square
n_pix = pixels_per_side**2
pix_back = rng.poisson(N / n_pix, (50000, n_pix))
pix_feat = rng.poisson(N * (1 + C) / n_pix, (50000, n_pix))
snr_sum = ((pix_feat.sum(1).mean() - pix_back.sum(1).mean())
           / pix_back.sum(1).std())
snr_pixel = C * np.sqrt(N / n_pix)
snr_pixel_sim = (pix_feat.mean() - pix_back.mean()) / pix_back.std()
assert abs(snr_sum / k - 1) < 0.02
assert abs(snr_pixel_sim / snr_pixel - 1) < 0.02


# Background estimated from m equal squares, feature noise included
def count_with_background(m):
    return k**2 * (1 + C + 1 / m) / C**2


for m in (1, 4):
    need = count_with_background(m)
    feature = rng.poisson(need * (1 + C), 300000)
    estimate = rng.poisson(need, (300000, m)).mean(axis=1)
    difference = feature - estimate
    assert abs(difference.mean() / difference.std() / k - 1) < 0.01
D_own_noise = count_with_background(np.inf) / a**2 / A2_PER_NM2
D_one_square = count_with_background(1) / a**2 / A2_PER_NM2

# Error rates: threshold one background deviation below expected signal,
# for a feature that exactly fills one of the counted squares
squares = int(round((field_width / a)**2))
error_rates = {}
for kk in (3.0, 5.0):
    mean = (kk / C)**2
    threshold = int(round(mean + (kk - 1) * np.sqrt(mean)))
    false_marks = squares * poisson.sf(threshold, mean)
    miss = poisson.cdf(threshold, mean * (1 + C))
    error_rates[kk] = (threshold, false_marks, miss)
    fields = 60
    seen = sum(np.count_nonzero(rng.poisson(mean, squares) > threshold)
               for _ in range(fields))
    expected = fields * false_marks
    assert abs(seen - expected) < 5 * np.sqrt(expected)
    missed = np.mean(rng.poisson(mean * (1 + C), 200000) <= threshold)
    assert abs(missed - miss) < 0.005
middle = int(round(N * (1 + C / 2)))
false_known = poisson.sf(middle, N)
miss_known = poisson.cdf(middle, N * (1 + C))

# Blur: fraction of displaced feature electrons that stay in the square
ratio = a / blur_sigma
keep_axis = (erf(ratio / np.sqrt(2))
             - np.sqrt(2 / np.pi) / ratio * (1 - np.exp(-ratio**2 / 2)))
start = a * rng.random((1000000, 2))
end = start + blur_sigma * rng.standard_normal(start.shape)
keep_sim = np.mean(np.all((end > 0) & (end < a), axis=1))
assert abs(keep_sim - keep_axis**2) < 0.003
D_blur = D_A2 / keep_axis**4

# Drift: average overlap of the moving square with the fixed one
exposure = D_A2 / dose_rate
drift = drift_speed * exposure
assert drift <= 2 * a
keep_drift = 1 - drift / (4 * a)
shift = np.linspace(-drift / 2, drift / 2, 20001)
overlap = np.minimum(a, a + shift) - np.maximum(0, shift)
assert abs(np.mean(overlap) / a - keep_drift) < 1e-4
snr_drift = k * keep_drift

# Structural variation adds noise that grows with the dose; only the noise
# of the background square is counted here
structure_limit = C / k
N_structure = 1 / (structure_limit**2 - structure_rms**2)
local_mean = N_structure * (1 + structure_rms * rng.standard_normal(500000))
varied = rng.poisson(local_mean)
assert abs(C * N_structure / varied.std() / k - 1) < 0.01
D_structure = N_structure / a**2 / A2_PER_NM2

# Largest recoil energy of a silicon atom initially at rest, energies in eV
electron_rest = const.m_e * const.c**2 / const.e
silicon_rest = 28.085 * const.atomic_mass * const.c**2 / const.e


def largest_recoil(energy):
    return (2 * energy * (energy + 2 * electron_rest)
            / (silicon_rest * (1 + electron_rest / silicon_rest)**2
               + 2 * energy))


def momentum(kinetic, rest):
    return np.sqrt(kinetic * (kinetic + 2 * rest))


for energy in (80e3, 200e3):
    solved = brentq(lambda t: momentum(t, silicon_rest)
                    - momentum(energy - t, electron_rest)
                    - momentum(energy, electron_rest), 0.0, 1000.0)
    assert abs(solved / largest_recoil(energy) - 1) < 1e-6
assert largest_recoil(80e3) < displacement_threshold < largest_recoil(200e3)

print(f"Required signal-to-noise ratio: {k:.0f}")
print(f"Contrast: {100 * C:.0f} percent")
print(f"Side of square: {a:.1f} nm")
print(f"Area of square: {a**2:.2f} nm^2")
print(f"Background count needed in square: {N:.0f} electrons")
print(f"Noise of that count: {np.sqrt(N):.0f} electrons")
print(f"Signal (excess count): {C * N:.0f} electrons")
print(f"Required detected dose: {D_A2:.0f} electrons/A^2")
print(f"Same dose as charge: {D * 1e14 * const.e * 1e6:.3e} uC/cm^2")
print(f"Dose for side 0.1 nm: {rose_dose(k, C, 0.1) / 100:.0f} electrons/A^2")
print(f"Dose for contrast 10 percent: {rose_dose(k, 0.1, a) / 100:.0f}"
      " electrons/A^2")
print(f"Thrown electrons, variance/mean of counts: {variance_ratio:.3f}")
print(f"Pixels in square: {n_pix}")
print(f"SNR of one pixel: {snr_pixel:.2f}")
print(f"SNR of summed pixels, simulated: {snr_sum:.2f}")
print(f"Field width (rough input): {field_width:.0f} nm")
print(f"Squares in field: {squares}")
for kk, (threshold, false_marks, miss) in error_rates.items():
    print(f"SNR {kk:.0f}: threshold {threshold} electrons,"
          f" false marks per field {false_marks:.3g},"
          f" miss probability {miss:.3f}")
print(f"Known position, midway threshold: {middle} electrons")
print(f"Known position, false alarm probability: {false_known:.4f}")
print(f"Known position, miss probability: {miss_known:.4f}")
print(f"Dose with feature noise included: {D_own_noise:.0f} electrons/A^2")
print(f"Dose, background from one equal square: {D_one_square:.0f}"
      " electrons/A^2")
print(f"Counted fraction (rough input): {counted_fraction:.1f}")
print(f"Incident dose: {D_A2 / counted_fraction:.0f} electrons/A^2")
print(f"Blur standard deviation (rough input): {blur_sigma:.2f} nm")
print(f"Signal fraction kept along one axis: {keep_axis:.3f}")
print(f"Signal fraction kept in square: {keep_axis**2:.3f}")
print(f"Detected dose with blur, original square: {D_blur:.0f} electrons/A^2")
print(f"Detected dose rate (rough input): {dose_rate:.0f} electrons/A^2/s")
print(f"Exposure time: {exposure:.1f} s")
print(f"Drift speed (rough input): {drift_speed:.2f} nm/s")
print(f"Drift during exposure: {drift:.2f} nm")
print(f"Signal fraction kept under drift: {keep_drift:.3f}")
print(f"SNR with drift at ideal dose: {snr_drift:.2f}")
print(f"Structural variation (rough input): {100 * structure_rms:.1f} percent")
print(f"Structural variation limit: {100 * structure_limit:.1f} percent")
print(f"Dose with structural variation: {D_structure:.0f} electrons/A^2")
print(f"Largest recoil, Si atom at rest, 80 kV: {largest_recoil(80e3):.1f} eV")
print(f"Largest recoil, Si atom at rest, 200 kV: {largest_recoil(200e3):.1f} eV")
print("Bulk displacement threshold (rough input):"
      f" {displacement_threshold:.0f} eV")
print("OK")
```

It prints:

```
Required signal-to-noise ratio: 5
Contrast: 5 percent
Side of square: 0.2 nm
Area of square: 0.04 nm^2
Background count needed in square: 10000 electrons
Noise of that count: 100 electrons
Signal (excess count): 500 electrons
Required detected dose: 2500 electrons/A^2
Same dose as charge: 4.005e+06 uC/cm^2
Dose for side 0.1 nm: 10000 electrons/A^2
Dose for contrast 10 percent: 625 electrons/A^2
Thrown electrons, variance/mean of counts: 1.001
Pixels in square: 16
SNR of one pixel: 1.25
SNR of summed pixels, simulated: 4.98
Field width (rough input): 50 nm
Squares in field: 62500
SNR 3: threshold 3720 electrons, false marks per field 1.42e+03, miss probability 0.167
SNR 5: threshold 10400 electrons, false marks per field 2.15, miss probability 0.166
Known position, midway threshold: 10250 electrons
Known position, false alarm probability: 0.0063
Known position, miss probability: 0.0073
Dose with feature noise included: 2625 electrons/A^2
Dose, background from one equal square: 5125 electrons/A^2
Counted fraction (rough input): 0.5
Incident dose: 5000 electrons/A^2
Blur standard deviation (rough input): 0.05 nm
Signal fraction kept along one axis: 0.801
Signal fraction kept in square: 0.641
Detected dose with blur, original square: 6087 electrons/A^2
Detected dose rate (rough input): 500 electrons/A^2/s
Exposure time: 5.0 s
Drift speed (rough input): 0.02 nm/s
Drift during exposure: 0.10 nm
Signal fraction kept under drift: 0.875
SNR with drift at ideal dose: 4.38
Structural variation (rough input): 0.5 percent
Structural variation limit: 1.0 percent
Dose with structural variation: 3333 electrons/A^2
Largest recoil, Si atom at rest, 80 kV: 6.7 eV
Largest recoil, Si atom at rest, 200 kV: 18.7 eV
Bulk displacement threshold (rough input): 15 eV
OK
```
